# When does a Hatano-Nelson eigenvalue leave the real axis?: test program

```python
"""
Hatano-Nelson ring: thresholds at which eigenvalues leave the real axis.

H(h) has hopping t*exp(h) from site n to n+1, t*exp(-h) back, and real site
energies V_n.  Result under test: with E_k the levels at h = 0 and
P(E) = prod_k (E - E_k)/t^N, a neighbouring pair of levels turns complex at
    h_c = arccosh(1 + P(E_c)/2)/N,   E_c = maximum of P between the two levels,
and h_c tends to the Lyapunov exponent gamma(E) for a long disordered ring.
The top level (and for even N the bottom one) stays real for every h.
Energies are in units of t (t = 1), lengths in sites; gamma and h are per site.
"""
import numpy as np

rng = np.random.default_rng(2718)
WIDTH = 4.0                      # V_n uniform in [-WIDTH/2, WIDTH/2]


def draw_potential(n_sites):
    return rng.uniform(-WIDTH / 2, WIDTH / 2, n_sites)


def ring_matrix(potential, h):
    n_sites = len(potential)
    matrix = np.diag(potential).astype(float)
    site = np.arange(n_sites)
    following = (site + 1) % n_sites
    matrix[following, site] += np.exp(h)
    matrix[site, following] += np.exp(-h)
    return matrix


def transfer_trace(potential, energy):
    product = np.eye(2, dtype=complex)
    for v in potential:
        product = np.array([[energy - v, -1.0], [1.0, 0.0]]) @ product
    return np.trace(product)


def pair_thresholds(levels):
    """Lower level, upper level, collision energy, ln P(E_c), h_c of each pair."""
    n_sites = len(levels)
    start = (n_sites + 1) % 2
    lower = levels[start:n_sites - 1:2]
    upper = levels[start + 1:n_sites - 1:2]
    left, right = lower.copy(), upper.copy()
    for _ in range(44):
        middle = 0.5 * (left + right)
        slope = np.sum(1.0 / (middle[:, None] - levels[None, :]), axis=1)
        left = np.where(slope > 0, middle, left)
        right = np.where(slope > 0, right, middle)
    centre = 0.5 * (left + right)
    log_p = np.sum(np.log(np.abs(centre[:, None] - levels[None, :])), axis=1)
    h_c = 2 * np.arcsinh(0.5 * np.exp(0.5 * log_p)) / n_sites
    return lower, upper, centre, log_p, h_c


def count_nonreal(potential, h):
    return int(np.sum(np.abs(np.linalg.eigvals(ring_matrix(potential, h)).imag) > 0))


# --- determinant identity at complex energy, from an explicit determinant
small = draw_potential(12)
for energy, h in ((0.4 + 0.3j, 0.2), (-1.1 + 0.7j, 0.5)):
    direct = np.linalg.det(energy * np.eye(12) - ring_matrix(small, h))
    formula = transfer_trace(small, energy) - 2 * np.cosh(12 * h)
    assert abs(direct - formula) < 1e-9 * max(1.0, abs(direct))

# --- levels that stay real at large h: two for even N, one for odd N
real_even = 12 - count_nonreal(small, 3.0)
real_odd = 13 - count_nonreal(draw_potential(13), 3.0)
assert real_even == 2 and real_odd == 1

# --- clean ring: all but the top level leave at once
clean_nonreal = count_nonreal(np.zeros(13), 0.05)
assert clean_nonreal == 12

# --- open chain: end amplitudes of an eigenvector against the level product
open_chain = np.diag(small) + np.diag(np.ones(11), 1) + np.diag(np.ones(11), -1)
open_levels, open_states = np.linalg.eigh(open_chain)
for j in range(12):
    level_product = np.prod(np.abs(open_levels[j] - np.delete(open_levels, j)))
    ends = abs(open_states[0, j] * open_states[-1, j])
    assert abs(ends * level_product - 1) < 1e-6

# --- one ring of 101 sites, all thresholds against non-Hermitian spectra
N = 101
potential = draw_potential(N)
levels = np.linalg.eigvalsh(ring_matrix(potential, 0.0))
lower, upper, centre, log_p, h_c = pair_thresholds(levels)
ordered = np.sort(h_c)
assert count_nonreal(potential, 0.5 * ordered[0]) == 0
for k in range(len(ordered) - 1):
    between = 0.5 * (ordered[k] + ordered[k + 1])
    assert count_nonreal(potential, between) == 2 * (k + 1)
assert count_nonreal(potential, ordered[-1] + 0.1) == N - 1

# --- bounds joining each threshold to the slopes of P at its two levels
log_slope = np.array([np.sum(np.log(np.abs(e - np.delete(levels, j))))
                      for j, e in enumerate(levels)])
for p in range(len(h_c)):
    a, b = 2 * p, 2 * p + 1
    gap = levels[b] - levels[a]
    excess_a = np.sum(np.log1p(gap / (levels[a] - levels[:a])))
    excess_b = np.sum(np.log1p(gap / (levels[b + 1:] - levels[b])))
    low = np.log(gap / 4) + min(log_slope[a], log_slope[b])
    high = np.log(gap / 4) + min(log_slope[a] + excess_a, log_slope[b] + excess_b)
    assert np.logaddexp(0, low) <= N * h_c[p] + 1e-8
    assert N * h_c[p] <= np.logaddexp(np.log(2), high) + 1e-8

# --- follow the pair with the median threshold among those with |E_c| < 1
central = np.flatnonzero(np.abs(centre) < 1)
pair = central[np.argsort(h_c[central])[len(central) // 2]]
hc, ec = h_c[pair], centre[pair]
ea, eb = lower[pair], upper[pair]
trace_at_centre = transfer_trace(potential, ec).real
assert abs(trace_at_centre / (2 * np.cosh(N * hc)) - 1) < 1e-6

rank = int(np.sum(h_c < hc))
h_left, h_right = 0.0, ordered[-1] + 0.1
for _ in range(40):
    h_mid = 0.5 * (h_left + h_right)
    if count_nonreal(potential, h_mid) >= 2 * (rank + 1):
        h_right = h_mid
    else:
        h_left = h_mid
hc_direct = 0.5 * (h_left + h_right)
assert abs(hc_direct - hc) < 1e-6

h_weak = hc / 3
spectrum = np.linalg.eigvals(ring_matrix(potential, h_weak))
shift_direct = spectrum[np.argmin(abs(spectrum - ea))].real - ea
shift_formula = (2 * np.cosh(N * h_weak) - 2) / np.exp(log_slope[2 * pair])
assert abs(shift_direct / shift_formula - 1) < 0.05   # first order in the shift

delta = 1e-6
spectrum = np.linalg.eigvals(ring_matrix(potential, hc + delta))
im_direct = abs(spectrum[np.argmin(abs(spectrum - ec))].imag)
curvature = np.exp(log_p[pair]) * np.sum(1 / (ec - levels) ** 2)
im_formula = np.sqrt(4 * N * np.sinh(N * hc) * delta / curvature)
assert abs(im_direct / im_formula - 1) < 5e-3         # leading order in delta

spectrum = np.linalg.eigvals(ring_matrix(potential, 0.99 * hc))
before = np.sort(spectrum[(spectrum.imag == 0) & (spectrum.real > ea)
                          & (spectrum.real < eb)].real)
assert len(before) == 2
spectrum = np.linalg.eigvals(ring_matrix(potential, 1.01 * hc))
after = spectrum[np.argmin(abs(spectrum - ec))]
assert abs(after.imag) > 0

# --- Lyapunov exponent from long recursions: no ring, no levels, no h
windows = np.array([0.0, 1.0, 2.0])
half_width = 0.25
chains, steps, discard = 300, 20000, 200
energies = windows[:, None] + rng.uniform(-half_width, half_width, (3, chains))
ratio = np.ones((3, chains))
growth = np.zeros((3, chains))
for step in range(steps + discard):
    site_energy = rng.uniform(-WIDTH / 2, WIDTH / 2, (3, chains))
    ratio = energies - site_energy - 1.0 / ratio
    if step >= discard:
        growth += np.log(np.abs(ratio))
gamma = growth.mean(axis=1) / steps
gamma_error = growth.std(axis=1, ddof=1) / steps / np.sqrt(chains)

# --- thresholds of many rings at two sizes
samples = 150
ring_means, spread = {}, {}
for size in (101, 401):
    means = [[], [], []]
    pooled = []
    for _ in range(samples):
        ring_levels = np.linalg.eigvalsh(ring_matrix(draw_potential(size), 0.0))
        _, _, e_coll, _, h_coll = pair_thresholds(ring_levels)
        for w in range(3):
            chosen = h_coll[np.abs(e_coll - windows[w]) < half_width]
            if len(chosen):
                means[w].append(chosen.mean())
            if w == 0:
                pooled.extend(chosen)
    ring_means[size] = means
    spread[size] = np.std(pooled)
mean_h = np.array([np.mean(m) for m in ring_means[401]])
error_h = np.array([np.std(m, ddof=1) / np.sqrt(len(m)) for m in ring_means[401]])
# allowance: sampling error plus a fixed margin for the finite-ring deficit at N = 401
assert np.all(np.abs(mean_h - gamma) < 4 * np.hypot(error_h, gamma_error) + 5 / 401)
assert gamma[2] > gamma[0] and mean_h[2] > mean_h[0]
spread_ratio = spread[101] / spread[401]
assert 1.5 < spread_ratio < 2.8                       # inverse square root gives 2

print(f"full width of site-energy distribution: {WIDTH:.1f} t")
print(f"real levels at h = 3, N = 12: {real_even}; N = 13: {real_odd}")
print(f"clean ring, N = 13, h = 0.05: non-real levels {clean_nonreal}")
print(f"single ring: N = {N} sites, pairs {len(h_c)}")
print(f"smallest threshold in ring: {ordered[0]:.5f} per site")
print(f"largest threshold in ring: {ordered[-1]:.5f} per site")
print(f"followed pair, lower level at h = 0: {ea:.6f} t")
print(f"followed pair, upper level at h = 0: {eb:.6f} t")
print(f"collision energy E_c: {ec:.6f} t")
print(f"P(E_c): {np.exp(log_p[pair]):.5e} (dimensionless)")
print(f"h_c from maximum of P: {hc:.7f} per site")
print(f"h_c from non-Hermitian spectra: {hc_direct:.7f} per site")
print(f"length 1/h_c of this pair: {1 / hc:.3f} sites")
print(f"level exponent, lower level: {log_slope[2 * pair] / N:.5f} per site")
print(f"level exponent, upper level: {log_slope[2 * pair + 1] / N:.5f} per site")
print(f"shift of lower level at h_c/3, spectrum: {shift_direct:.4e} t")
print(f"shift of lower level at h_c/3, formula: {shift_formula:.4e} t")
print(f"pair at 0.99 h_c: {before[0]:.6f} t and {before[1]:.6f} t")
print(f"pair at 1.01 h_c: {after.real:.6f} +- {abs(after.imag):.6f} i t")
print(f"|Im E| at h_c + 1e-6, spectrum: {im_direct:.4e} t")
print(f"|Im E| at h_c + 1e-6, formula: {im_formula:.4e} t")
print(f"ensemble: {samples} rings of 401 sites, window half-width {half_width} t")
for w in range(3):
    print(f"window at E = {windows[w]:.0f} t:")
    print(f"  mean threshold: {mean_h[w]:.4f} +- {error_h[w]:.4f} per site")
    print(f"  Lyapunov exponent: {gamma[w]:.4f} +- {gamma_error[w]:.4f} per site")
    print(f"  1/(mean threshold): {1 / mean_h[w]:.2f} sites")
    print(f"  1/(Lyapunov exponent): {1 / gamma[w]:.2f} sites")
print(f"threshold scatter at E = 0, N = 101: {spread[101]:.4f} per site")
print(f"threshold scatter at E = 0, N = 401: {spread[401]:.4f} per site")
print(f"ratio of scatters: {spread_ratio:.2f}")
print("all assertions hold")
```

Output:

```
full width of site-energy distribution: 4.0 t
real levels at h = 3, N = 12: 2; N = 13: 1
clean ring, N = 13, h = 0.05: non-real levels 12
single ring: N = 101 sites, pairs 50
smallest threshold in ring: 0.06958 per site
largest threshold in ring: 0.73757 per site
followed pair, lower level at h = 0: -1.002850 t
followed pair, upper level at h = 0: -0.942422 t
collision energy E_c: -0.987803 t
P(E_c): 4.80747e+05 (dimensionless)
h_c from maximum of P: 0.1295356 per site
h_c from non-Hermitian spectra: 0.1295356 per site
length 1/h_c of this pair: 7.720 sites
level exponent, lower level: 0.17934 per site
level exponent, upper level: 0.12759 per site
shift of lower level at h_c/3, spectrum: 1.0379e-06 t
shift of lower level at h_c/3, formula: 1.0378e-06 t
pair at 0.99 h_c: -0.993661 t and -0.980689 t
pair at 1.01 h_c: -0.988449 +- 0.006642 i t
|Im E| at h_c + 1e-6, spectrum: 1.8234e-04 t
|Im E| at h_c + 1e-6, formula: 1.8234e-04 t
ensemble: 150 rings of 401 sites, window half-width 0.25 t
window at E = 0 t:
  mean threshold: 0.1530 +- 0.0013 per site
  Lyapunov exponent: 0.1586 +- 0.0002 per site
  1/(mean threshold): 6.54 sites
  1/(Lyapunov exponent): 6.31 sites
window at E = 1 t:
  mean threshold: 0.2023 +- 0.0015 per site
  Lyapunov exponent: 0.2064 +- 0.0009 per site
  1/(mean threshold): 4.94 sites
  1/(Lyapunov exponent): 4.84 sites
window at E = 2 t:
  mean threshold: 0.3525 +- 0.0022 per site
  Lyapunov exponent: 0.3572 +- 0.0017 per site
  1/(mean threshold): 2.84 sites
  1/(Lyapunov exponent): 2.80 sites
threshold scatter at E = 0, N = 101: 0.0418 per site
threshold scatter at E = 0, N = 401: 0.0206 per site
ratio of scatters: 2.03
all assertions hold
```
